# Fixed-cell and zero-pressure errors of a dilatation centre in a supercell

## Question

I am computing the formation energy of substitutional carbon in silicon, the impurity used in Si:C source/drain stressors. With 64 atoms I get one energy if I relax the atoms in a cell held at the perfect-crystal size, and a lower one if I also let the cell relax to zero pressure.

I was told that the isolated-defect energy lies between the two: for an isotropic dilatation centre in a host with Poisson ratio 0.25, the fixed cell errs upward, the zero-pressure cell errs downward, and the second error is 0.8 times the first. I can see why releasing the cell lowers the energy. I can't see why it should overshoot, since a real isolated defect is also free to expand or contract its crystal. Where does the 0.8 come from, and can I use it for silicon?

## Answer

The statement is correct within linear, isotropic elasticity. The overshoot occurs because an isolated defect puts no uniform strain on the material around it, whereas a periodic array of defects at zero pressure does. In silicon, anisotropy changes the ratio considerably, and in a 64-atom cell the discreteness of the lattice changes it again, as the numbers below show.

### The model

Let the host have Lamé constants $\lambda,\mu$, and define

$$K=\lambda+\tfrac23\mu,\qquad M=\lambda+2\mu=K+\tfrac43\mu .$$

$K$ is the bulk modulus and $M$ the longitudinal modulus. The defect exerts forces on its surroundings with dipole tensor $P_{ij}=P\delta_{ij}$; positive $P$ pushes outward. To avoid infinities, spread the source over a small region with a weight $w(\mathbf r)$, where $\int w\,d^3r=1$. The region fits inside the cell and is the same for every cell size. Apart from a constant core energy, the energy is

$$W[\mathbf u]=\tfrac12\int\sigma_{ij}\varepsilon_{ij}\,d^3r-P\int w\,\nabla\!\cdot\mathbf u\,d^3r .$$

Here $P$ is taken to be independent of the strain caused by the images, and the images interact through elasticity alone.

Varying $\mathbf u$ and integrating by parts gives $\partial_j\sigma_{ij}=P\,\partial_i w$. With $\sigma_{ij}=\lambda\delta_{ij}\nabla\!\cdot\mathbf u+2\mu\varepsilon_{ij}$, this is

$$(\lambda+\mu)\,\partial_i(\nabla\!\cdot\mathbf u)+\mu\nabla^2u_i=P\,\partial_iw .$$

Try $\mathbf u=\nabla\phi$. Then $\nabla^2u_i=\partial_i\nabla^2\phi=\partial_i(\nabla\!\cdot\mathbf u)$, the two terms on the left combine, and one integration gives

$$\nabla\!\cdot\mathbf u=\frac{P}{M}\,w(\mathbf r)+c .$$

The boundary condition fixes the constant $c$. The energy is convex, so a solution that meets the boundary condition is the minimum, up to rigid motions.

The minimum energy follows from scaling. Replace $\mathbf u$ by $s\mathbf u$, so that $W(s)=s^2A-sB$, where $A$ is the elastic energy and $B$ the work term. Since $s=1$ is stationary, $2A=B$, and therefore

$$W=-\tfrac12B=-\tfrac12P\int w\,\nabla\!\cdot\mathbf u\,d^3r .$$

### Isolated defect

In an unbounded crystal the strain vanishes far away, so $c=0$ and

$$W_\infty=-\frac{P^2}{2M}\int w^2\,d^3r .$$

This self-energy depends on the details of the core. Outside the source the dilatation is zero: the material there is sheared but not compressed. A second dilatation centre placed there would feel no interaction, because it couples to dilatation alone.

### Fixed cell

In a cell of volume $V$ held at the perfect-crystal size, $\mathbf u$ is periodic. The integral of $\nabla\!\cdot\mathbf u$ over the cell is then a surface integral whose opposite faces cancel, so it vanishes:

$$\frac PM+cV=0\quad\Rightarrow\quad c=-\frac{P}{MV}.$$

Inserting this in the energy gives

$$W_{\rm fix}=-\frac{P^2}{2M}\int w^2\,d^3r+\frac{P^2}{2MV}.$$

The self-energy is the same as before and cancels in the difference:

$$\boxed{\Delta_{\rm fix}=W_{\rm fix}-W_\infty=+\frac{P^2}{2MV}}$$

The fixed boundary imposes a uniform background strain that opposes the defect. An expanding defect sits in compressed material and a contracting one in stretched material. Both cost energy, which is why $P$ enters squared.

### Zero pressure

Now let the cell take a uniform strain $e_{ij}$ in addition to the periodic displacement. The cross term in the elastic energy is the uniform stress times the cell integral of the periodic strain, and that integral is zero. The two parts therefore relax independently.

The work term contains the trace $\theta=e_{ii}$ alone, so a change of shape would cost energy and gain nothing. What remains is

$$W(\theta)=W_{\rm fix}+\tfrac12KV\theta^2-P\theta .$$

Setting $dW/d\theta=KV\theta-P=0$ gives $\theta=P/(KV)$. The volume change, called the relaxation volume, is $\Delta V=V\theta=P/K$, and the energy falls by

$$\tfrac12KV\theta^2-P\theta=\frac{P^2}{2KV}-\frac{P^2}{KV}=-\frac{P^2}{2KV}.$$

The total error at zero pressure is therefore

$$\Delta_0=\frac{P^2}{2V}\left(\frac1M-\frac1K\right)=\frac{P^2}{2V}\,\frac{K-M}{KM},$$

and since $K-M=-\tfrac43\mu$,

$$\boxed{\Delta_0=-\frac{4\mu}{3K}\,\frac{P^2}{2MV}}$$

It is negative because $M>K$ whenever the host resists shear. For the ratio, use $K=2\mu(1+\nu)/[3(1-2\nu)]$:

$$r=\frac{|\Delta_0|}{\Delta_{\rm fix}}=\frac{4\mu}{3K}=\frac{2(1-2\nu)}{1+\nu}.$$

At $\nu=0.25$ this is $r=2(0.5)/1.25=0.8$.

The ratio is special to that Poisson ratio. The two errors are equal in size when $2-4\nu=1+\nu$, that is, at $\nu=0.2$; below this value the zero-pressure cell is the worse one. As $\nu\to\tfrac12$ the ratio tends to zero.

### Why the released cell overshoots

A spherical cell of radius $R$ with the defect at its centre shows the mechanism in real space. Outside the source,

$$u_r=\frac{B}{r^2}+Ar .$$

The first term is the field of the isolated defect. Its outward flux $4\pi B$ equals $\int (P/M)\,w\,d^3r=P/M$, so $B=P/(4\pi M)$. The second term is a uniform dilatation $3A$ caused by the surface. It acts on the defect and changes the energy by $-\tfrac12P(3A)$.

- **Clamped surface.** $u_r(R)=0$ gives $A=-B/R^3$. With $V=4\pi R^3/3$ this is $3A=-P/(MV)$, and the energy rises by $P^2/(2MV)$.
- **Free surface.** The first term has no dilatation and contributes $2\mu\,\partial_r(B/r^2)=-4\mu B/r^3$ to the radial stress; the second contributes $3KA$. Zero stress at $R$ requires $3A=4\mu B/(KR^3)=(4\mu/3K)\,P/(MV)$. The energy falls by $4\mu/(3K)$ times the clamped error.

These are the same two errors as in the periodic cell. In an infinite crystal, the material beyond $R$ resists being sheared and so holds the sphere back. A free surface removes that support, so the material near the defect yields further than it would around an isolated defect. Your isolated defect does change the volume of a large free crystal by $P/K$, but the uniform strain that goes with this tends to zero as the crystal grows, and so does its energy.

Relaxing such a sphere numerically with radial finite elements gives $r=1.4545$, $0.8000$ and $0.2857$ for $\nu=0.10$, $0.25$ and $0.40$, in agreement with the formula.

### A test on a discrete lattice

A simple cubic lattice with equal springs to first and second neighbours is elastically isotropic with $\nu=0.25$. With the spring constant and lattice constant set to 1, it has $M=3$ and $K=5/3$. Let the six nearest-neighbour bonds of one site each prefer to be longer by one unit; the model is harmonic, so this size sets the scale and nothing else. A uniform strain along $x$ stretches two of these bonds, which gives $P=2$. The predictions are

$$V\Delta_{\rm fix}=\frac{4}{2\cdot3}=0.667,\qquad V\Delta_0=0.667-\frac{4}{2\cdot5/3}=-0.533 .$$

I relaxed cells with $n$ sites along each edge and took the isolated energy from an integral over the Brillouin zone of the infinite lattice. The results were $V\Delta_{\rm fix}=0.695$ and $0.679$ for $n=12$ and $18$, and $V\Delta_0=-0.505$ and $-0.522$. Removing a correction proportional to $1/n^2$ with these two sizes gives $0.665$ and $-0.535$, a ratio of 0.803. The small remainder is compatible with higher-order effects of the discrete lattice.

### Numbers for carbon in silicon

Take rough parameters: $K=100$ GPa and $\nu=0.25$, hence $\lambda=\mu=60$ GPa and $M=180$ GPa; an atomic volume of 0.020 nm³; and a relaxation volume $\Delta V=-0.020$ nm³, negative because carbon is smaller than silicon. This round value is close to linear interpolation between the lattice constants of silicon and diamond. Dilute Si:C contracts more than that, to about $-0.027$ nm³ per carbon atom, so the energies below are on the low side. Carbon is isovalent with silicon, so the cell carries no net charge, and its tetrahedral site makes the dipole tensor isotropic. Then

$$P=K\Delta V=-2.0\ \text{GPa nm}^3=-12.48\ \text{eV}.$$

For 64 atoms, $V=1.28$ nm³ and

$$\Delta_{\rm fix}=\frac{(2.0)^2}{2(180)(1.28)}\ \text{GPa nm}^3=54\ \text{meV},\qquad \Delta_0=-0.8\times54=-43\ \text{meV}.$$

Both fall as $1/V$: to $+16$ and $-13$ meV for 216 atoms, and to $+6.8$ and $-5.4$ meV for 512. The pressure in the fixed cell is $-(1/V)\,dW/d\theta$ at $\theta=0$, which is $P/V=-1.56$ GPa for 64 atoms. The cell pulls inward, and this pressure gives you $P$ without a second relaxation.

At a growth temperature of 900 K, $k_BT=77.6$ meV. With all else held fixed, an equilibrium concentration proportional to $e^{-E/k_BT}$ comes out too low by a factor $e^{54/77.6}=2.0$ from the fixed cell, and too high by 1.75 from the zero-pressure cell. These factors belong to the isotropic model and to equilibrium; they do not give the carbon content of a stressor layer, which is grown far from equilibrium.

### Can you use the 0.8 for silicon?

In the isotropic model, $E_{\rm fix}=E_\infty+\Delta_{\rm fix}$ and $E_0=E_\infty-r\Delta_{\rm fix}$. Multiply the first by $r$ and add the second to eliminate the error:

$$E_\infty=\frac{rE_{\rm fix}+E_0}{1+r}=\frac{4E_{\rm fix}+5E_0}{9}\qquad(\nu=0.25).$$

Silicon breaks the assumption of isotropy. To see the effect, expand the displacement in plane waves. Each reciprocal vector $\mathbf G\neq0$ then lowers the energy in proportion to

$$h(\hat{\mathbf G})=\hat G_i\,[A^{-1}(\hat{\mathbf G})]_{ij}\,\hat G_j,\qquad A_{ij}(\hat{\mathbf G})=C_{iljm}\hat G_l\hat G_m ,$$

where $C_{iljm}$ are the elastic constants. In an isotropic host $h=1/M$ for every direction, and the fixed-cell error is just the missing $\mathbf G=0$ term, whatever the cell shape. In an anisotropic host $h$ varies with direction. The sum over $\mathbf G$ then differs from the integral for the isolated defect by a further term of order $1/V$, which depends on the shape of the cell. In real space, the dilatation outside a defect no longer vanishes, so the images interact directly.

I evaluated this sum for a cubic cell. As a test, in a spring lattice with second-neighbour springs twice as stiff as the first, it gives $V\Delta_{\rm fix}=0.314$, against 0.312 from direct relaxation extrapolated in the same way.

With rough silicon constants $C_{11},C_{12},C_{44}=166,64,80$ GPa and the same relaxation volume, the continuum errors for the 64-atom volume become $+39$ and $-57$ meV. The signs survive, but the ratio is 1.45 instead of 0.8. An isotropic host with silicon's averaged constants would give about 0.9, so most of the change comes from anisotropy. Applying the isotropic mixture to these values leaves

$$\frac{4(39.0)+5(-56.6)}{9}\approx-14\ \text{meV}$$

relative to the isolated defect. That is better than either cell alone.

The anisotropic sum is the leading correction for large cells. It is not accurate at 64 atoms, where a defect and its images are only a few bonds apart and the crystal does not respond as a continuum. A harmonic Keating model of silicon (bond stretching 48.5 N/m, bond bending 13.8 N/m) shows the size of this effect. With the four bonds of one site shortened to give the same relaxation volume, the errors are:

| Atoms | Fixed cell (meV) | Zero pressure (meV) | Ratio |
|---|---|---|---|
| 64 | +57 | −39 | 0.68 |
| 216 | +14 | −15 | 1.08 |
| 512 | +5 | −7 | 1.27 |

The ratio approaches its continuum value only slowly. In these simple-cubic cells the two energies still bracket the isolated defect at each size, but no single ratio serves them all. The bracket depends on the cell shape: in fcc-shaped cells the same model gives $+140$ and $+27$ meV for 54 atoms and $+50$ and $+2$ meV for 128 atoms, so both energies lie above the isolated value. For silicon, this suggests treating the pair from the cubic 64-atom cell as a rough bracket, provided that elastic errors dominate; larger cubic cells give a better value.

Three further effects, each added separately to the isotropic model for 64 atoms, are smaller:

- **A stiffer core.** If carbon and its four neighbours form a sphere twice as stiff as the host, at the same relaxation volume, a spherical cell gives $+55.7$ and $-42.4$ meV.
- **Nonlinear compression.** The released cell shrinks by 1.6 % in volume. A bulk modulus that rises with pressure at a rough slope of 4 raises the zero-pressure energy by about 1 to 2.5 meV, depending on whether the defect is taken to couple to the logarithm of the volume, to the linear strain or to $\Delta V/V$; the 2.5 meV belongs to the last choice.
- **Softening with temperature.** At fixed $\Delta V$ and $\nu$ the errors are proportional to the stiffness. An assumed softening of 5 % lowers the fixed-cell error by 2.7 meV.

The relaxation volume matters more than any of these three. Since the errors scale as $(\Delta V)^2$, a 20 % larger magnitude raises them by 44 %, and $\Delta V=-0.027$ nm³ raises them by about 80 %, so take $P$ from your own cell pressure. Electronic overlap between the images is not included in any of these figures. Both this overlap and the discrete lattice make small cells depart from the elastic $1/V$ law, so compare 64, 216 and 512 atoms before you extrapolate.

For a defect whose dipole tensor is not isotropic, such as a split interstitial, the shape of the cell also relaxes at zero stress, and neither the factor 0.8 nor the 4:5 mixture applies. The numerical output below lists the values for the elastic models and the simple cubic spring lattices.

## Computed results

```
SPRING LATTICE (spring constant = lattice constant = 1)
Poisson ratio of lattice: 0.2500
dipole P: 2.0000; lam+2mu: 3.0000; K: 1.6667
isolated defect energy: 2.595215
n=12: V*error fixed 0.6950, zero-p -0.5050, mixture 0.0283
n=18: V*error fixed 0.6785, zero-p -0.5215, mixture 0.0119
extrapolated V*error fixed: 0.6654 (formula 0.6667)
extrapolated V*error zero-p: -0.5346
extrapolated ratio of sizes: 0.8034
SPHERICAL CELL
Poisson ratio 0.10: ratio of sizes 1.4545
Poisson ratio 0.25: ratio of sizes 0.8000
Poisson ratio 0.40: ratio of sizes 0.2857
ANISOTROPIC SPRING LATTICE
V*error fixed: lattice 0.3124, reciprocal sum 0.3137
CARBON IN SILICON, rough parameters
K = 100 GPa, mu = 60 GPa, lam = 60 GPa
lam+2mu = 180 GPa; Poisson ratio 0.25
atomic volume 0.020 nm^3
relaxation volume -0.020 nm^3; dipole P = -12.48 eV
64 atoms: V 1.28 nm^3, edge 1.086 nm, pressure -1.562 GPa
  error fixed +54.18 meV, zero-p -43.34 meV
216 atoms: V 4.32 nm^3, edge 1.629 nm, pressure -0.463 GPa
  error fixed +16.05 meV, zero-p -12.84 meV
512 atoms: V 10.24 nm^3, edge 2.172 nm, pressure -0.195 GPa
  error fixed +6.77 meV, zero-p -5.42 meV
NEGLECTED EFFECTS, 64 atoms
silicon C11, C12, C44 (rough): 166, 64, 80 GPa
anisotropic: fixed +39.0 meV, zero-p -56.6 meV
anisotropic ratio of sizes: 1.45
core of 5 atoms, 2 times stiffer: fixed +55.7 meV, zero-p -42.4 meV
linear volume strain of released cell: -1.562 %
dK/dp = 4 (rough): zero-p energy shifts +2.45 meV
5 % softer host (assumed): fixed error changes -2.7 meV
kT at 900 K: 77.6 meV
concentration too low by factor (fixed): 2.01
concentration too high by factor (zero-p): 1.75
```
